\section*{The first correction to the soft-photon formula for unpolarized processes, part 1}

(Sections cited here and not found follow in the second part.)

\noindent Q: Take $e^-e^+\to\mu^-\mu^+\gamma$ at $\sqrt s=1.2\times10^{7}\,E_h$ ($326.5$ MeV) with a photon of $\omega=2.4\times10^{5}\,E_h$ ($6.53$ MeV). At the angles given below, and with $s$ taken from the beams (other choices change these percentages), the soft-photon formula misses the exact spin-summed squared amplitude by $3.8\%$ of the latter. You add a term made only of momentum derivatives of the process without the photon, and the miss drops to $0.32\%$. At $\omega/\sqrt s=10^{-2}$ and $10^{-3}$ the first error is $1.87\times10^{-2}$ and $1.85\times10^{-3}$, the second $8.0\times10^{-4}$ and $7.9\times10^{-6}$. Why should a process with no photon know the first correction, and does it give the whole order $k^0$?

\noindent A: Together with the charges and magnetic moments of the external legs, it gives order $k^0$ of the amplitude, not of its square. The amplitude runs as $k^{-1},k^0,k^1,\dots$ and the square as $k^{-2},k^{-1},k^0,\dots$. The Low--Burnett--Kroll theorem fixes $k^{-2}$ and $k^{-1}$ of the unpolarized square. Your numbers show this: a relative error falling as $\omega^2$ on a quantity growing as $\omega^{-2}$ is a constant absolute error, so what the formula misses starts at order $k^0$. The theorem does not yield the $k^0$ term of the squared amplitude.

\section{Conventions and statement}

\noindent Q: State it exactly.

\noindent A: We use Hartree atomic units, $c=1/\alpha=137.036$. A four-momentum means $c$ times the momentum and a mass means $mc^2$, both in $E_h=27.2114$ eV. The formulas then look like those with $\hbar=c=1$, with the dimensionless coupling $e^2\equiv4\pi\alpha=0.0917012$, and lengths are restored by $\hbar c=137.036\,E_ha_0$, $a_0=0.529177$ \AA. The metric is $(+,-,-,-)$, $\not\!p=p_\mu\gamma^\mu$, $\partial_j^\mu=\partial/\partial p_{j\mu}$. Leg $j$ has particle charge $Q_j$ in units of $e$, and $\eta_j=+1$ if outgoing, $-1$ if incoming. With an outgoing photon $k$,
\begin{equation}
\sum_j\eta_jp_j+k=0,\qquad \sum_j\eta_jQ_j=0,\qquad p_j^2=m_j^2>0,\qquad k^2=0 .
\end{equation}
The assumptions are tree level, legs of spin $0$ or $\tfrac12$, and no internal propagator of the nonradiative process near its pole. Define
\begin{equation}
J^\mu=\sum_j\eta_jQ_j\frac{p_j^\mu}{p_j\cdot k},\qquad D_j^\mu=\frac{p_j^\mu}{p_j\cdot k}\,k\cdot\partial_j-\partial_j^\mu ,
\end{equation}
of orders $k^{-1}$ and $k^0$, and let $H=\sum_{\rm spins}|M_0|^2$ for the nonradiative amplitude $M_0$. Then
\begin{equation}
S\equiv\sum_{\rm spins,\,pol}|M_\gamma|^2=-e^2\Big[J^2H+J_\mu\sum_jQ_jD_j^\mu H\Big]+O(k^0),
\label{lbk}
\end{equation}
with the right side evaluated at the radiative momenta. Charge conservation gives $J\cdot k=\sum_j\eta_jQ_j=0$. A vector orthogonal to a lightlike vector is spacelike or parallel to it, so $J^2\le0$ and the leading term has the sign of $H$.

\section{The amplitude}

\noindent Q: Start with emission from the legs, and I want all four fermion cases, since that is where signs go wrong.

\noindent A: Write $M_0=W\Gamma(p_1,\dots,p_n)$, where $W$ stands for the external spinors and $\Gamma$ for the diagrams with legs removed, and $M_\gamma=\varepsilon_\mu M^\mu$ with real $\varepsilon$. Attaching a photon to a leg adds a vertex $-ieQ_f\gamma^\mu$ and a propagator $i(\not\!q+m)/(q^2-m^2)$, together $+eQ_f\gamma^\mu$ times $(\not\!q+m)/(q^2-m^2)$. Here $Q_f$ is the charge of the field and $q$ the momentum along the fermion arrow; $Q=Q_f$ for a fermion and $Q=-Q_f$ for an antifermion. The denominators are $(p\pm k)^2-m^2=\pm2p\cdot k$. From $\gamma^\mu\not\!p+\not\!p\gamma^\mu=2p^\mu$ and the Dirac equations $\bar u\not\!p=m\bar u$, $\not\!pu=mu$, $\not\!pv=-mv$, $\bar v\not\!p=-m\bar v$ one has, for example, $\bar u\gamma^\mu(\not\!p+m)=\bar u(2p^\mu-\not\!p\gamma^\mu+m\gamma^\mu)=2p^\mu\bar u$. The same move gives $(\not\!p+m)\gamma^\mu u=2p^\mu u$, $(-\not\!p+m)\gamma^\mu v=-2p^\mu v$ and $\bar v\gamma^\mu(-\not\!p+m)=-2p^\mu\bar v$. Hence
\begin{align}
Q_f\,\bar u\gamma^\mu\frac{\not\!p+\not\!k+m}{2p\cdot k}&=Q\,\bar u\Big[+\frac{p^\mu}{p\cdot k}+\frac{\gamma^\mu\not\!k}{2p\cdot k}\Big],\\
Q_f\,\frac{\not\!p-\not\!k+m}{-2p\cdot k}\gamma^\mu u&=Q\Big[-\frac{p^\mu}{p\cdot k}+\frac{\not\!k\gamma^\mu}{2p\cdot k}\Big]u,\\
Q_f\,\frac{-\not\!p-\not\!k+m}{2p\cdot k}\gamma^\mu v&=Q\Big[+\frac{p^\mu}{p\cdot k}+\frac{\not\!k\gamma^\mu}{2p\cdot k}\Big]v,\\
Q_f\,\bar v\gamma^\mu\frac{-\not\!p+\not\!k+m}{-2p\cdot k}&=Q\,\bar v\Big[-\frac{p^\mu}{p\cdot k}+\frac{\gamma^\mu\not\!k}{2p\cdot k}\Big].
\end{align}
The first term always carries $\eta Q$, the second always $+Q$. Call the second $Q_j\Sigma_j^\mu$, with $\Sigma^\mu=X^\mu\equiv\gamma^\mu\not\!k/(2p\cdot k)$ to the right of a barred spinor and $\Sigma^\mu=\bar X^\mu\equiv\not\!k\gamma^\mu/(2p\cdot k)$ to the left of an unbarred one. A scalar leg gives $Q(2p+\eta k)^\mu/(2\eta\,p\cdot k)=\eta Qp^\mu/(p\cdot k)+Qk^\mu/(2p\cdot k)$, so $\Sigma^\mu=k^\mu/(2p\cdot k)$. In every case $k_\mu\Sigma^\mu=0$, because $\not\!k\not\!k=k^2=0$.

The rest of the diagram sees the momentum $p_j+\eta_jk$ on leg $j$, so
\begin{equation}
M^\mu_{\rm ext}=e\sum_j\Big[\eta_jQ_j\frac{p_j^\mu}{p_j\cdot k}+Q_j\Sigma_j^\mu\Big]W\,\Gamma(\dots,p_j+\eta_jk,\dots).
\label{ext}
\end{equation}

\noindent Q: To expand $\Gamma$ about the $p_j$ you need it at momenta that sum to $-k$, where it has no meaning.

\noindent A: In (\ref{ext}) its arguments do conserve momentum, since $\sum_i\eta_ip_i+\eta_j^2k=0$. I extend $\Gamma$ smoothly to nonconserving momenta in any one fixed way and use Taylor's theorem,
\begin{equation}
\Gamma(\dots,p_j+\eta_jk,\dots)=\Gamma+\eta_j\,k\cdot\partial_j\Gamma+O(k^2).
\end{equation}
The left side does not depend on the extension, so the sum on the right does not either, to this order. The derivative acts on $\Gamma$ and not on $W$.

\noindent Q: Emission from internal lines is also of order $k^0$ and depends on the dynamics.

\noindent A: Current conservation fixes it. The full amplitude obeys $k_\mu M^\mu=0$. On a fermion line the reason is that $\not\!k=(\not\!q+\not\!k-m)-(\not\!q-m)$ cancels one neighbouring propagator or the other, so the insertions along the line telescope, and the end terms vanish on the spinors; for other charged fields I assume the same gauge invariance. Contract (\ref{ext}) with $k_\mu$, using $k_\mu\Sigma^\mu=0$ and $\eta_j^2=1$:
\begin{equation}
k_\mu M^\mu_{\rm ext}=e\sum_j\eta_jQ_j\,W\Gamma+e\sum_jQ_j\,W\,k\cdot\partial_j\Gamma+O(k^2).
\end{equation}
The first sum vanishes by charge conservation. With $R^\mu\equiv M^\mu_{\rm int}+e\sum_jQ_jW\partial_j^\mu\Gamma$ the Ward identity reads $k_\mu R^\mu=O(k^2)$. No internal line is near its pole, so $R^\mu$ is smooth at $k=0$ and has a limit $R_0^\mu$ that does not depend on the direction of $k$. Put $k=\lambda n$, divide by $\lambda$ and let $\lambda\to0$: $n\cdot R_0=0$ for every lightlike $n$. The choices $n=(1,\pm\mathbf e_i)$ give $R_0^0\mp R_0^i=0$, so $R_0=0$ and $R^\mu=O(k)$. Adding $M^\mu_{\rm int}=-e\sum_jQ_jW\partial_j^\mu\Gamma+O(k)$ to the expanded (\ref{ext}) yields Low's amplitude,
\begin{equation}
M^\mu=e\Big[J^\mu M_0+\sum_jQ_jWD_j^\mu\Gamma+\sum_jQ_j\Sigma_j^\mu W\Gamma\Big]+O(k).
\label{low}
\end{equation}
The argument stops here. At the next order a term such as $(k\cdot a)b^\mu-(k\cdot b)a^\mu$ is smooth and transverse for any $a$ and $b$, so the Ward identity cannot see it.

\section{The square}

\noindent Q: Equation (\ref{low}) has derivatives of $\Gamma$ and gamma matrices on the spinors. That is not a derivative of $H$.

\noindent A: It becomes one in the spin sum. Take the polarizations first. With $t=(1,\mathbf 0)$ and $\omega=k\cdot t$, $\sum\varepsilon^\mu\varepsilon^\nu=-g^{\mu\nu}+(k^\mu t^\nu+t^\mu k^\nu)/\omega-k^\mu k^\nu/\omega^2$: the $00$ and $0i$ components vanish and the $ij$ components are $\delta^{ij}-k^ik^j/\omega^2$. The terms with $k$ drop since $k\cdot M=0$, so $S=-\sum M_\mu M^{\mu*}$. As $J$ is real,
\begin{equation}
S=-e^2J^2H-e^2J_\mu\sum_jQ_j\sum_{\rm spins}2\,{\rm Re}\Big[M_0^*\big(WD_j^\mu\Gamma+\Sigma_j^\mu W\Gamma\big)\Big]+O(k^0).
\label{sq}
\end{equation}
Two things were dropped, both of order $k^0$: the square of the $k^0$ terms, and $J$ times the unknown $O(k)$ term.

The spin sum replaces the spinors of leg $j$ by $\Pi_j=\not\!p_j\pm m_j$ (upper sign for fermions), and $H$ is a trace linear in $\Gamma$, in $\bar\Gamma$ and in each $\Pi_j$, where a bar on a matrix means $\gamma^0(\cdot)^\dagger\gamma^0$. The real first-order operator $D_j$ obeys the product rule on that trace. Its action on $\Gamma$ and $\bar\Gamma$ is the first term in the bracket of (\ref{sq}) with its conjugate. It remains to show that the $\Sigma$ term is its action on $\Pi_j$. For a barred spinor write $H={\rm Tr}[\Pi G]$, with $G$ the rest of the trace. The bar reverses products of gamma matrices, so $\overline{X^\mu}=\bar X^\mu$, and the term plus its conjugate is ${\rm Tr}[\Pi XG]+{\rm Tr}[\Pi G\bar X]={\rm Tr}[(\Pi X+\bar X\Pi)G]$. For an unbarred spinor it is ${\rm Tr}[G\bar X\Pi]+{\rm Tr}[G\Pi X]$, the same combination. Now
\begin{align}
\not\!p\gamma^\mu\not\!k+\not\!k\gamma^\mu\not\!p&=(2p^\mu-\gamma^\mu\not\!p)\not\!k+(2k^\mu-\gamma^\mu\not\!k)\not\!p\nonumber\\
&=2p^\mu\not\!k+2k^\mu\not\!p-2(p\cdot k)\gamma^\mu,\\
\pm m(\gamma^\mu\not\!k+\not\!k\gamma^\mu)&=\pm2mk^\mu .
\end{align}
Dividing the sum by $2p\cdot k$ and noting $\partial^\mu\not\!p=\gamma^\mu$, $k\cdot\partial\not\!p=\not\!k$,
\begin{equation}
\Pi X^\mu+\bar X^\mu\Pi=\frac{p^\mu\not\!k}{p\cdot k}-\gamma^\mu+\frac{k^\mu\,\Pi}{p\cdot k}=D^\mu\Pi+\frac{k^\mu\,\Pi}{p\cdot k}.
\end{equation}
The last term dies against $J_\mu$ because $J\cdot k=0$, as does the scalar $\Sigma^\mu\propto k^\mu$. The three pieces of the product rule are complete, and (\ref{sq}) is (\ref{lbk}).

\noindent Q: You took $g=2$. An anomalous moment couples to the real photon at order $k^0$ in the amplitude, and $H$ need not contain it.

\noindent A: The vertex becomes $\gamma^\mu+\frac{\kappa}{4m}A^\mu$ with $A^\mu=[\gamma^\mu,\not\!k]$. It is transverse alone, $k_\mu A^\mu=0$, so the result for $M_{\rm int}$ stands. On an outgoing fermion it adds $eQ\frac{\kappa}{4m}\bar uA^\mu(\not\!p+m)\Gamma/(2p\cdot k)+O(k)$, indeed of order $k^0$. Its interference with $M_0$, spin-summed, is proportional to ${\rm Tr}[\Pi A\Pi G]+{\rm Tr}[\Pi G\Pi\bar A]={\rm Tr}[\Pi(A+\bar A)\Pi G]$. Reversal gives $\bar A^\mu=[\not\!k,\gamma^\mu]=-A^\mu$, so the sum is zero. On the other legs the propagator numerator at $k=0$ is again $\pm\Pi$ and the same trace appears. The moment rotates the spin of the leg, which moves probability between spin states and leaves the total unchanged at first order. This is the reason for the word unpolarized: at fixed spins the $k^{-1}$ term depends on $\kappa$.

\section{Which $H$?}

\noindent Q: $H$ at the radiative momenta is ambiguous. Writing $s$ as $(p_1+p_2)^2$ or $(p_3+p_4)^2$ changes the leading term at relative order $k$.

\noindent A: The second term compensates. Unless all momenta are parallel, the constraints $p_j^2=m_j^2$ and $P\equiv\sum_j\eta_jp_j=0$ have independent gradients, and a smooth function vanishing on them is $\Delta H=\sum_jc_j(p_j^2-m_j^2)+P\cdot Y$ with smooth $c_j$ and $Y$. The first part vanishes at the radiative momenta, and so does $D$ of it, since $D_j^\mu p_j^2=2p_j^\mu-2p_j^\mu=0$. For the second, $P=-k$ changes $J^2H$ by $-J^2\,k\cdot Y$. With $D_j^\mu P^\nu=\eta_j[p_j^\mu k^\nu/(p_j\cdot k)-g^{\mu\nu}]$,
\begin{equation}
J_\mu\sum_jQ_j(D_j^\mu P^\nu)Y_\nu=J^2\,k\cdot Y-J\cdot Y\sum_j\eta_jQ_j=+J^2\,k\cdot Y .
\end{equation}
These cancel. The leftover $P_\nu J_\mu\sum_jQ_jD_j^\mu Y^\nu$ is of order $k\cdot k^{-1}$. The mistake to avoid is using one extension in the first term and another in the second; the derivative term depends on the extension and has no meaning by itself, while the $k^{-1}$ term of $S$ at fixed angles does not depend on it.

For $J^2\neq0$ the operator is a directional derivative, $J_\mu Q_jD_j^\mu=J^2\,\delta p_j\cdot\partial_j$, with
\begin{equation}
\delta p_j=\frac{Q_j}{J^2}\Big[\frac{J\cdot p_j}{p_j\cdot k}\,k-J\Big],\qquad S=-e^2J^2H(p+\delta p)+O(k^0),
\label{shift}
\end{equation}
because $\delta p=O(k)$ makes the second Taylor term $J^2O(k^2)$. Three properties follow directly: $\sum_j\eta_j\delta p_j=[J^2k-J\sum_j\eta_jQ_j]/J^2=k$, so the shifted momenta conserve momentum exactly; $p_j\cdot\delta p_j=Q_j[J\cdot p_j-J\cdot p_j]/J^2=0$; and $\delta p_j^2=Q_j^2J^2/J^4=Q_j^2/J^2$, using $k^2=J\cdot k=0$. The mass shell is thus violated only at order $k^2$. Neutral legs do not move. If only the incoming pair were charged, the outgoing momenta would stay fixed and $s$ would be the mass squared of the final pair, as for initial-state radiation; if only the outgoing pair were charged, $s$ would keep its beam value.

At tree level, the $k^{-2}$ and $k^{-1}$ terms of the unpolarized square are now fixed by the charges, the momenta, and $H$ with its first derivatives, whichever smooth extension of $H$ is used. What remains is to test this numerically on the muon pair and to see where the theorem stops.

Numerical values quoted here were computed with a short program.
